**Silicon (001) and (111) quantum capacitance: state counting and gate-stack example**

For degenerate electrons in the lowest subband, the program examines $C_Q=e^2D$ with $D=g_vm_d/(\pi\hbar^2)$, where $g_v$ is the number of lowest valleys and $m_d$ the density-of-states mass per valley. The (111)-to-(001) ratio is $3\sqrt{(m_t+2m_l)/(3m_t)}=5.65$, with $m_l$ and $m_t$ the longitudinal and transverse valley masses. The program diagonalizes the full valley Hamiltonian in a hard-wall well, and asserts the valley counts, the lowest levels and the densities of states obtained from constant-energy areas. It also asserts the finite-temperature formula against numerical Fermi integrals, and the charge-thickness term against low-density Schrödinger–Poisson solutions. At $10^{13}$ cm⁻² the one-subband ratio falls from 5.65 at 4.2 K to 2.17 at 300 K. In the example stack, the self-consistent gate-capacitance ratio is 1.03 at 4.2 K and 1.00 at 300 K. The printed miscut and broadening figures are estimates of scale. The printed nonparabolic factors, 1.045 on (001) and 1.150 on (111), come from an isotropic formula that leaves out the coupling between the two lowest conduction bands near X. They give neither the size nor the order of the corrections: a two-band k·p model with that coupling gives about 1.16 on (001) and 1.01 on (111) for the same flat well and density at 20 K.

## Verification by program

```python
"""Degenerate quantum capacitance of silicon (001) and (111) electron channels.

Result under test: C_Q = e^2 D, D = g_v m_d/(pi hbar^2), and
C_Q(111)/C_Q(001) = 3 sqrt((m_t + 2 m_l)/(3 m_t)).
m_l, m_t: longitudinal and transverse valley masses in units of m0;
g_v: number of lowest valleys; m_d: in-plane density-of-states mass per valley;
D: states per energy and area, spin included. The ratio needs degenerate
electrons in the lowest subband when both channels have the same density.
Internal units: eV, nm, K; capacitances are converted to uF/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
kB = const.k / q
kinetic = const.hbar**2 / (2 * const.m_e * q) * 1e18  # eV nm2
to_uF = q * 1e20  # states/(eV nm2) to uF/cm2
m_l, m_t = 0.916, 0.19
body = 3.0
density = 0.1  # electrons/nm2
eps_si, eps_ox, eps_hk = 11.7, 3.9, 20.0
t_ox, t_hk = 0.5, 2.0
names = ("001", "111")
normals = {"001": np.array([0., 0., 1.]),
           "111": np.ones(3) / np.sqrt(3)}

# Closed formulas
mz111 = 1 / (1 / (3 * m_l) + 2 / (3 * m_t))
md = {"001": m_t, "111": np.sqrt(m_t * (m_t + 2 * m_l) / 3)}
mz = {"001": m_l, "111": mz111}
gv = {"001": 2, "111": 6}
D = {s: gv[s] * md[s] / (2 * np.pi * kinetic) for s in names}
CQ = {s: to_uF * D[s] for s in names}
mass_factor = np.sqrt((m_t + 2 * m_l) / (3 * m_t))
ratio = 3 * mass_factor

# Full valley Hamiltonian in a hard-wall sine basis
nb = 32
idx = np.arange(1, nb + 1)
row, col = np.meshgrid(idx, idx, indexing="ij")
odd = (row + col) % 2 == 1
deriv = np.zeros((nb, nb))
deriv[odd] = 4 * row[odd] * col[odd] / (
    body * (row[odd]**2 - col[odd]**2))
momentum = -1j * deriv
pz_squared = np.diag((idx * np.pi / body)**2)


def valley_tensors(normal):
    trial = np.array([1., -1., 0.])
    first = trial - normal * np.dot(trial, normal)
    first /= np.linalg.norm(first)
    frame = np.array([first, np.cross(normal, first), normal])
    tensors = []
    for axis in (0, 0, 1, 1, 2, 2):  # opposite valleys share a tensor
        inverse = np.eye(3) / m_t
        inverse[axis, axis] = 1 / m_l
        tensors.append(frame @ inverse @ frame.T)
    return tensors


def subband_energy(W, k):
    H = kinetic * (W[2, 2] * pz_squared
                   + 2 * np.dot(W[:2, 2], k) * momentum
                   + (k @ W[:2, :2] @ k) * np.eye(nb))
    return np.linalg.eigvalsh(H)[0]


def counted_density(W, edge, energy):
    angles = np.arange(24) * 2 * np.pi / 24
    radii = []
    for angle in angles:
        direction = np.array([np.cos(angle), np.sin(angle)])
        radii.append(brentq(
            lambda k: subband_energy(W, k * direction) - edge - energy,
            0, 2, xtol=1e-9))
    area = np.pi * np.mean(np.square(radii))
    return 2 * area / (2 * np.pi)**2


D_count = {}
found_valleys = {}
for s in names:
    tensors = valley_tensors(normals[s])
    edges = np.array([subband_energy(W, np.zeros(2)) for W in tensors])
    lowest = [i for i in range(6) if edges[i] - edges.min() < 1e-9]
    found_valleys[s] = len(lowest)
    assert len(lowest) == gv[s]
    assert abs(edges.min() / (kinetic * (np.pi / body)**2 / mz[s]) - 1) < 1e-9
    D_count[s] = sum(
        (counted_density(tensors[i], edges[i], 0.04)
         - counted_density(tensors[i], edges[i], 0.02)) / 0.02
        for i in lowest)
    assert abs(D_count[s] / D[s] - 1) < 2e-4
ratio_count = D_count["111"] / D_count["001"]
assert abs(ratio_count / ratio - 1) < 3e-4

# Thermal capacitance from numerical Fermi integrals


def fermi_density(dos, mu, temp):
    kt = kB * temp
    upper = max(mu, 0) + 45 * kt
    return quad(lambda E: dos * expit((mu - E) / kt), 0, upper,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def thermal_CQ(s, temp):
    return CQ[s] * -np.expm1(-density / (D[s] * kB * temp))


for mu in (-0.04, 0.01, 0.06):
    slopes = {}
    for s in names:
        step = 1e-4
        slopes[s] = (fermi_density(D[s], mu + step, 300)
                     - fermi_density(D[s], mu - step, 300)) / (2 * step)
        filled = fermi_density(D[s], mu, 300)
        formula = D[s] * -np.expm1(-filled / (D[s] * kB * 300))
        assert abs(slopes[s] / formula - 1) < 2e-5
    assert abs(slopes["111"] / slopes["001"] / ratio_count - 1) < 4e-4

# Schrodinger-Poisson: all valleys, four subbands in each ladder
ladders = {"001": [(2, m_l, m_t), (4, m_t, np.sqrt(m_l * m_t))],
           "111": [(6, mz111, md["111"])]}
points = 199
h = body / (points + 1)
poisson = q * 1e9 / (const.epsilon_0 * eps_si)  # V nm


def self_consistent(s, n, temp):
    kt = kB * temp
    U = np.zeros(points)
    for _ in range(500):
        levels, dos, shapes = [], [], []
        for g, mass_z, mass_d in ladders[s]:
            hop = kinetic / (mass_z * h**2)
            energy, wave = eigh_tridiagonal(
                2 * hop + U, -hop * np.ones(points - 1),
                select="i", select_range=(0, 3))
            levels.extend(energy)
            dos.extend([g * mass_d / (2 * np.pi * kinetic)] * 4)
            shapes.extend((wave**2 / h).T)
        levels, dos, shapes = map(np.array, (levels, dos, shapes))

        def occupation(mu):
            return dos * kt * np.logaddexp(0, (mu - levels) / kt)

        mu = brentq(lambda x: occupation(x).sum() - n,
                    levels.min() - 1, levels.min() + 2, xtol=1e-13)
        filled = occupation(mu)
        rho = filled @ shapes
        enclosed = h * (np.cumsum(rho) - rho / 2)
        field = poisson * (n - enclosed)
        new_U = h * (poisson * n / 2 + np.cumsum(field) - field / 2)
        error = np.max(abs(new_U - U))
        if error < 1e-10:
            order = np.argsort(levels)
            return (mu, filled[order[0]] / n,
                    levels[order[1]] - levels[order[0]])
        U += 0.3 * (new_U - U)
    raise RuntimeError("Schrodinger-Poisson iteration did not converge")


def channel_capacitance(s, n, temp):
    step = 0.02 * n
    high = self_consistent(s, n + step, temp)[0]
    low = self_consistent(s, n - step, temp)[0]
    return to_uF * 2 * step / (high - low)


J = body * (1 / 3 + 5 / (8 * np.pi**2))
C_thick = const.epsilon_0 * eps_si / (J * 1e-9) * 100
for s in names:
    n_test = 1e-3
    C_test = channel_capacitance(s, n_test, 4.2)
    C_state = CQ[s] * -np.expm1(-n_test / (D[s] * kB * 4.2))
    measured_thickness = 1 / C_test - 1 / C_state
    assert abs(measured_thickness * C_thick - 1) < 0.01

EOT = t_ox + t_hk * eps_ox / eps_hk
C_ox = const.epsilon_0 * eps_ox / (EOT * 1e-9) * 100
sc = {}
for temp in (4.2, 300):
    for s in names:
        _, share, gap = self_consistent(s, density, temp)
        C_ch = channel_capacitance(s, density, temp)
        sc[s, temp] = share, gap, C_ch, 1 / (1 / C_ox + 1 / C_ch)
for s in names:
    assert sc[s, 4.2][0] > 0.999

# Further neglected effects: scales for miscut and broadening; the isotropic
# nonparabolicity formula omits the band coupling near X and sets no scale
alpha = 0.5  # 1/eV, rough nonparabolicity
nonpar = {}
for s in names:
    parabolic = kinetic * (np.pi / body)**2 / mz[s]
    nonpar[s] = np.sqrt(1 + 4 * alpha * parabolic)
    E = brentq(lambda x: x * (1 + alpha * x) - parabolic, 0, 2)
    d = 1e-5
    slope = ((E + d) * (1 + alpha * (E + d))
             - (E - d) * (1 + alpha * (E - d))) / (2 * d)
    assert abs(slope / nonpar[s] - 1) < 1e-7
tilt = np.radians(1)
tilted = (np.cos(tilt) * normals["111"]
          + np.sin(tilt) * np.array([1., 1., -2.]) / np.sqrt(6))
tilt_edges = [kinetic * (np.pi / body)**2 * W[2, 2]
              for W in valley_tensors(tilted)]
miscut = max(tilt_edges) - min(tilt_edges)
m_heavy = (m_t + 2 * m_l) / 3
m_cond = {"001": m_t, "111": 2 / (1 / m_t + 1 / m_heavy)}
plane = np.mean([W[:2, :2] - np.outer(W[:2, 2], W[:2, 2]) / W[2, 2]
                 for W in valley_tensors(normals["111"])], axis=0)
assert np.allclose(plane, np.eye(2) / m_cond["111"], atol=1e-10)
mobility = 200.0
width = {s: const.hbar / (2 * m_cond[s] * const.m_e * mobility * 1e-4)
         for s in names}

print(f"Masses m_l, m_t: {m_l:.3f}, {m_t:.3f} m0")
print(f"Body thickness: {body:.1f} nm; density: {density*1e14:.2e} cm^-2")
for s in names:
    print(f"({s}) lowest valleys: {found_valleys[s]}")
    print(f"({s}) m_z, m_d: {mz[s]:.4f}, {md[s]:.4f} m0")
    print(f"({s}) D: {D[s]*1e14:.4e} eV^-1 cm^-2")
    print(f"({s}) D by state counting: {D_count[s]*1e14:.4e} eV^-1 cm^-2")
    print(f"({s}) degenerate C_Q: {CQ[s]:.2f} uF/cm2")
    print(f"({s}) zero-temperature E_F-E0: {1000*density/D[s]:.2f} meV")
print(f"Valley factor, mass factor: {gv['111']/gv['001']:.1f}, {mass_factor:.4f}")
print(f"C_Q ratio, formula and state count: {ratio:.4f}, {ratio_count:.4f}")
for temp in (4.2, 77, 300):
    a, b = (thermal_CQ(s, temp) for s in names)
    print(f"One-subband C_Q at {temp:g} K, (001), (111): {a:.2f}, {b:.2f} uF/cm2")
    print(f"Equal-density C_Q ratio at {temp:g} K: {b/a:.3f}")
for s in names:
    print(f"({s}) D kT at 300 K: {D[s]*kB*300*1e14:.3e} cm^-2")
    n95 = -np.log(0.05) * D[s] * kB * 300 * 1e14
    print(f"({s}) density for 95% of e^2 D at 300 K: {n95:.3e} cm^-2")
print(f"SiO2, hafnia thickness: {t_ox:.1f}, {t_hk:.1f} nm")
print(f"Relative permittivity Si, SiO2, hafnia: {eps_si}, {eps_ox}, {eps_hk}")
print(f"EOT: {EOT:.3f} nm; C_ox: {C_ox:.3f} uF/cm2")
print(f"Rigid-profile J: {J:.4f} nm; eps_Si/J: {C_thick:.3f} uF/cm2")
for s in names:
    simple = 1 / (1 / C_ox + 1 / CQ[s])
    rigid = 1 / (1 / C_ox + 1 / C_thick + 1 / CQ[s])
    print(f"({s}) C_G without, with rigid J: {simple:.3f}, {rigid:.3f} uF/cm2")
for temp in (4.2, 300):
    for s in names:
        share, gap, C_ch, C_gate = sc[s, temp]
        print(f"({s}) SP {temp:g} K: lowest share {100*share:.2f} %, next gap {1000*gap:.1f} meV")
        print(f"({s}) SP {temp:g} K: C_channel {C_ch:.3f}, C_G {C_gate:.3f} uF/cm2")
    print(f"SP gate-capacitance ratio at {temp:g} K: {sc['111',temp][3]/sc['001',temp][3]:.4f}")
print(f"Nonparabolicity alpha (rough): {alpha:.1f} eV^-1")
print(f"Isotropic-formula nonparabolic D factors (001), (111): {nonpar['001']:.3f}, {nonpar['111']:.3f}")
print(f"(111) valley spread for 1 degree miscut: {1000*miscut:.2f} meV")
print(f"Mobility (rough): {mobility:.0f} cm2/Vs")
print(f"Broadening hbar/(2 tau), (001), (111): {1000*width['001']:.2f}, {1000*width['111']:.2f} meV")
field_si, field_ox, field_hk = (
    density * q * 1e18 / (const.epsilon_0 * eps) * 1e-8
    for eps in (eps_si, eps_ox, eps_hk))
print(f"Front fields Si, SiO2, hafnia: {field_si:.3f}, {field_ox:.3f}, {field_hk:.3f} MV/cm")
print("every check passed")
```

Output:

```
Masses m_l, m_t: 0.916, 0.190 m0
Body thickness: 3.0 nm; density: 1.00e+13 cm^-2
(001) lowest valleys: 2
(001) m_z, m_d: 0.9160, 0.1900 m0
(001) D: 1.5874e+14 eV^-1 cm^-2
(001) D by state counting: 1.5874e+14 eV^-1 cm^-2
(001) degenerate C_Q: 25.43 uF/cm2
(001) zero-temperature E_F-E0: 63.00 meV
(111) lowest valleys: 6
(111) m_z, m_d: 0.2582, 0.3579 m0
(111) D: 8.9692e+14 eV^-1 cm^-2
(111) D by state counting: 8.9691e+14 eV^-1 cm^-2
(111) degenerate C_Q: 143.70 uF/cm2
(111) zero-temperature E_F-E0: 11.15 meV
Valley factor, mass factor: 3.0, 1.8834
C_Q ratio, formula and state count: 5.6503, 5.6503
One-subband C_Q at 4.2 K, (001), (111): 25.43, 143.70 uF/cm2
Equal-density C_Q ratio at 4.2 K: 5.650
One-subband C_Q at 77 K, (001), (111): 25.43, 116.93 uF/cm2
Equal-density C_Q ratio at 77 K: 4.598
One-subband C_Q at 300 K, (001), (111): 23.21, 50.34 uF/cm2
Equal-density C_Q ratio at 300 K: 2.169
(001) D kT at 300 K: 4.104e+12 cm^-2
(001) density for 95% of e^2 D at 300 K: 1.229e+13 cm^-2
(111) D kT at 300 K: 2.319e+13 cm^-2
(111) density for 95% of e^2 D at 300 K: 6.946e+13 cm^-2
SiO2, hafnia thickness: 0.5, 2.0 nm
Relative permittivity Si, SiO2, hafnia: 11.7, 3.9, 20.0
EOT: 0.890 nm; C_ox: 3.880 uF/cm2
Rigid-profile J: 1.1900 nm; eps_Si/J: 8.706 uF/cm2
(001) C_G without, with rigid J: 3.366, 2.428 uF/cm2
(111) C_G without, with rigid J: 3.778, 2.635 uF/cm2
(001) SP 4.2 K: lowest share 100.00 %, next gap 133.4 meV
(001) SP 4.2 K: C_channel 8.318, C_G 2.646 uF/cm2
(111) SP 4.2 K: lowest share 100.00 %, next gap 475.0 meV
(111) SP 4.2 K: C_channel 9.164, C_G 2.726 uF/cm2
SP gate-capacitance ratio at 4.2 K: 1.0303
(001) SP 300 K: lowest share 96.31 %, next gap 133.7 meV
(001) SP 300 K: C_channel 8.240, C_G 2.638 uF/cm2
(111) SP 300 K: lowest share 100.00 %, next gap 475.0 meV
(111) SP 300 K: C_channel 8.195, C_G 2.633 uF/cm2
SP gate-capacitance ratio at 300 K: 0.9982
Nonparabolicity alpha (rough): 0.5 eV^-1
Isotropic-formula nonparabolic D factors (001), (111): 1.045, 1.150
(111) valley spread for 1 degree miscut: 4.27 meV
Mobility (rough): 200 cm2/Vs
Broadening hbar/(2 tau), (001), (111): 15.23, 9.76 meV
Front fields Si, SiO2, hafnia: 1.547, 4.640, 0.905 MV/cm
every check passed
```
